\section*{Kutzelnigg's regularised first-order equation}

We use atomic units (bohr, hartree), nonrelativistic electrons, fixed nuclei and real, spin-free functions. Hats denote unit vectors, $\mathbf r_{12}=\mathbf r_1-\mathbf r_2$ and $T=-\frac12(\nabla_1^2+\nabla_2^2)$. The \emph{source} of an equation is its right-hand side.

Problems 1--4 concern two electrons bound to a nucleus of charge $Z$, with the bare-nucleus zeroth order
\begin{equation}
H_0=T-\frac{Z}{r_1}-\frac{Z}{r_2},\qquad \Phi=\frac{Z^3}{\pi}e^{-Z(r_1+r_2)},\qquad E_0=-Z^2 .
\end{equation}
Write $\langle A\rangle=\langle\Phi|A|\Phi\rangle$. For the perturbation $1/r_{12}$, the first-order Rayleigh--Schr\"odinger equation is
\begin{equation}\label{eq:first}
(H_0-E_0)\Psi_1=\Bigl(E_1-\frac1{r_{12}}\Bigr)\Phi,\qquad E_1=\langle r_{12}^{-1}\rangle,\qquad \langle\Phi|\Psi_1\rangle=0 .
\end{equation}
Its source diverges at coalescence, $r_{12}\to0$.

\subsection*{Problem 1. The kinetic commutator}

Evaluate $[T,r_{12}]$.

\paragraph{Solution.}
We have $\nabla_1r_{12}=-\nabla_2r_{12}=\hat{\mathbf r}_{12}$ and $\nabla_1^2r_{12}=\nabla_2^2r_{12}=2/r_{12}$. For a twice differentiable $f$, the product rule gives
\begin{equation}
T(r_{12}f)=r_{12}Tf-\frac{2f}{r_{12}}-\hat{\mathbf r}_{12}\cdot(\nabla_1-\nabla_2)f .
\end{equation}
Hence
\begin{equation}\label{eq:comm}
\tfrac12[T,r_{12}]=-\frac1{r_{12}}+U_{12},\qquad U_{12}=-\tfrac12\,\hat{\mathbf r}_{12}\cdot(\nabla_1-\nabla_2).
\end{equation}

\subsection*{Problem 2. Removing the singularity}

Insert $\Psi_1=c\,r_{12}\Phi+\chi$ into \eqref{eq:first} and find the constant $c$ that makes the source for $\chi$ bounded.

\paragraph{Solution.}
Local potentials commute with $r_{12}$, and $(H_0-E_0)\Phi=0$. Therefore $(H_0-E_0)r_{12}\Phi=[T,r_{12}]\Phi$, and
\begin{equation}
(H_0-E_0)\chi=\Bigl(E_1-\frac{1-2c}{r_{12}}-2c\,U_{12}\Bigr)\Phi .
\end{equation}
With $\nabla_k\Phi=-Z\hat{\mathbf r}_k\Phi$ and $\theta$ the angle between $\mathbf r_1$ and $\mathbf r_2$,
\begin{equation}\label{eq:U}
U_{12}\Phi=\frac Z2\,\hat{\mathbf r}_{12}\cdot(\hat{\mathbf r}_1-\hat{\mathbf r}_2)\,\Phi=\frac Z2\,\frac{(r_1+r_2)(1-\cos\theta)}{r_{12}}\,\Phi .
\end{equation}
The second form is non-negative, and $|\hat{\mathbf r}_1-\hat{\mathbf r}_2|\le2$ in the first, so $0\le U_{12}\Phi\le Z\Phi$. The source is therefore bounded if and only if $c=\frac12$. This gives Kutzelnigg's regularised equation,
\begin{equation}\label{eq:reg}
\boxed{\Psi_1=\tfrac12r_{12}\Phi+\chi,\qquad (H_0-E_0)\chi=(E_1-U_{12})\Phi .}
\end{equation}
At coalescence away from the nucleus, $\hat{\mathbf r}_1-\hat{\mathbf r}_2\to0$, so the source tends to $E_1\Phi$.

\subsection*{Problem 3. Solvability}

Show that \eqref{eq:reg} has a square-integrable solution, and fix its component along $\Phi$.

\paragraph{Solution.}
Since $E_0$ is an isolated, nondegenerate eigenvalue of $H_0$, the Fredholm alternative gives a solution precisely when the source is orthogonal to $\Phi$, that is, when $\langle U_{12}\rangle=E_1$. Hermiticity gives $\langle[H_0,r_{12}]\rangle=0$, and \eqref{eq:comm} turns this into the required equality.

To evaluate both sides, take $s=r_1+r_2$ and $t=r_1-r_2$, with $|t|\le r_{12}\le s$. The volume element is $\pi^2(s^2-t^2)r_{12}\,ds\,dt\,dr_{12}$, and \eqref{eq:U} becomes
\begin{equation}
\frac{U_{12}\Phi}{\Phi}=\frac{Zs\,(r_{12}^2-t^2)}{r_{12}\,(s^2-t^2)} .
\end{equation}
Integrating over $t$ and then $r_{12}$ leaves
\begin{equation}
E_1=\frac{5Z^6}{6}\int_0^\infty s^4e^{-2Zs}\,ds=\frac{5Z}{8},\qquad
\langle U_{12}\rangle=\frac{Z^7}{3}\int_0^\infty s^5e^{-2Zs}\,ds=\frac{5Z}{8}.
\end{equation}
The same coordinates give
\begin{equation}\label{eq:moments}
\langle r_{12}\rangle=\frac{35}{16Z},\qquad \langle r_{12}U_{12}\rangle=\frac32 .
\end{equation}
The condition $\langle\Phi|\Psi_1\rangle=0$ then fixes $\langle\Phi|\chi\rangle=-\frac12\langle r_{12}\rangle=-35/(32Z)$.

\subsection*{Problem 4. The second-order energy}

Split $E_2=\langle\Phi|r_{12}^{-1}-E_1|\Psi_1\rangle$ into a closed-form part and a remainder of definite sign.

\paragraph{Solution.}
The term $\frac12r_{12}\Phi$ contributes $\frac12(1-E_1\langle r_{12}\rangle)$. For the contribution of $\chi$, use \eqref{eq:first}, hermiticity and \eqref{eq:reg}:
\begin{equation}
\langle\Phi|r_{12}^{-1}-E_1|\chi\rangle=-\langle\Psi_1|H_0-E_0|\chi\rangle
=\tfrac12\langle r_{12}(U_{12}-E_1)\rangle-\langle\chi|H_0-E_0|\chi\rangle .
\end{equation}
Adding the two contributions and inserting \eqref{eq:moments} gives
\begin{equation}
E_2=-\frac{15}{128}-\langle\chi|H_0-E_0|\chi\rangle .
\end{equation}
Because $\Phi$ is the ground state of $H_0$, the last expectation value is non-negative. The explicit $r_{12}$ term thus yields the upper bound $E_2\le-15/128$ hartree, independent of $Z$.

\subsection*{Problem 5. Fock zeroth order}

Consider a closed shell with orthonormal occupied orbitals $\varphi_k$ and the Fock operator $F=-\frac12\nabla^2+v+2J-K$. Here $v$ is a local potential, $J$ is the Coulomb potential of $\sum_k\varphi_k^2$, and
\begin{equation}
(Kf)(\mathbf r_1)=\sum_k\varphi_k(\mathbf r_1)\int\frac{\varphi_k(\mathbf r_3)f(\mathbf r_3)}{r_{13}}\,d^3r_3 .
\end{equation}
Assume that $F\varphi_k=\varepsilon_k\varphi_k$ holds in the complete one-electron space. Define $|ij\rangle=\varphi_i(\mathbf r_1)\varphi_j(\mathbf r_2)$, $O=\sum_k|\varphi_k\rangle\langle\varphi_k|$ and $Q_{12}=(1-O_1)(1-O_2)$. The first-order M{\o}ller--Plesset pair function obeys
\begin{equation}\label{eq:pair}
(F_1+F_2-\varepsilon_i-\varepsilon_j)\psi_{ij}=-Q_{12}\,r_{12}^{-1}|ij\rangle,\qquad Q_{12}\psi_{ij}=\psi_{ij}.
\end{equation}
Regularise this equation.

\paragraph{Solution.}
Put $\psi_{ij}=\frac12Q_{12}r_{12}|ij\rangle+\chi_{ij}$, with $Q_{12}\chi_{ij}=\chi_{ij}$. By the eigenvalue premise, $F_1+F_2$ commutes with $Q_{12}$ and has the eigenfunction $|ij\rangle$. Hence
\begin{equation}
(F_1+F_2-\varepsilon_i-\varepsilon_j)\,Q_{12}r_{12}|ij\rangle=Q_{12}[F_1+F_2,r_{12}]\,|ij\rangle .
\end{equation}
The local terms $v$ and $J$ drop out of the commutator, and \eqref{eq:comm} gives
\begin{equation}
\tfrac12[F_1+F_2,r_{12}]=-r_{12}^{-1}+U_{12}-\tfrac12[K_1+K_2,r_{12}] .
\end{equation}
The Coulomb terms cancel in \eqref{eq:pair}, leaving
\begin{equation}\label{eq:fock}
\boxed{(F_1+F_2-\varepsilon_i-\varepsilon_j)\chi_{ij}=-Q_{12}\Bigl(U_{12}-\tfrac12[K_1+K_2,r_{12}]\Bigr)|ij\rangle .}
\end{equation}

\subsection*{Problem 6. The exchange commutator}

Let the orbitals be bounded and absolutely integrable, with bounded gradients. Show that the source in \eqref{eq:fock} is bounded, and evaluate the exchange term at coalescence.

\paragraph{Solution.}
The definition of $K$ gives
\begin{equation}\label{eq:K}
[K_1,r_{12}]\,|ij\rangle=\sum_k\varphi_k(\mathbf r_1)\varphi_j(\mathbf r_2)\int\varphi_k(\mathbf r_3)\varphi_i(\mathbf r_3)\,\frac{r_{23}-r_{12}}{r_{13}}\,d^3r_3 .
\end{equation}
By the triangle inequality, $|r_{23}-r_{12}|\le r_{13}$. The Cauchy--Schwarz inequality then limits the modulus of each integral to 1, and the same holds for $K_2$. Bounded orbitals and gradients make $U_{12}|ij\rangle$ bounded. Finally, $O_1$ and $O_2$ map bounded functions to bounded functions, because the orbitals are bounded and absolutely integrable. The whole source is therefore bounded.

At $\mathbf r_1=\mathbf r_2$ the quotient in \eqref{eq:K} equals 1, and orthonormality selects $k=i$. Adding the term with $K_2$ gives
\begin{equation}\label{eq:coal}
\tfrac12[K_1+K_2,r_{12}]\,|ij\rangle=|ij\rangle\qquad\text{at }r_{12}=0 .
\end{equation}

\subsection*{Problem 7. A model of the LiH bonding pair}

Place H at the origin and Li at $R\hat{\mathbf z}$. Describe the bond by one doubly occupied, normalised orbital,
\begin{equation}
\varphi_b\propto e^{-r^2/2\sigma^2}+\eta\,e^{-|\mathbf r-R\hat{\mathbf z}|^2/2\sigma^2},\qquad \rho=\varphi_b^2 .
\end{equation}
The values $R=3$ bohr, $\sigma=1.5$ bohr and $\eta=0.3$ are assumed, and all numbers below belong to this model. Represent the nuclei and the Li core together by the local potential $v=\varepsilon_b+\nabla^2\varphi_b/(2\varphi_b)-J$, so that $\varphi_b$ is the sole occupied orbital.

Find the source of \eqref{eq:fock} for $|bb\rangle$. Evaluate it on the axis, with electron 1 at $z_1=0.75$ bohr and electron 2 at $z_1+r_{12}$.

\paragraph{Solution.}
With one occupied orbital, $K\varphi_b=J\varphi_b$, so $F\varphi_b=\varepsilon_b\varphi_b$ and the premises of Problems 5 and 6 hold. Write
\begin{equation}
\Bigl(U_{12}-\tfrac12[K_1+K_2,r_{12}]\Bigr)|bb\rangle=S\,|bb\rangle,\qquad S=u-x .
\end{equation}
Equations \eqref{eq:comm} and \eqref{eq:K} give
\begin{equation}
u=-\tfrac12\hat{\mathbf r}_{12}\cdot\bigl[\nabla\ln\varphi_b(\mathbf r_1)-\nabla\ln\varphi_b(\mathbf r_2)\bigr],
\end{equation}
\begin{equation}
x=\frac12\int\rho(\mathbf r_3)\Bigl[\frac{r_{23}-r_{12}}{r_{13}}+\frac{r_{13}-r_{12}}{r_{23}}\Bigr]d^3r_3 .
\end{equation}

The projector requires the average $\bar S(\mathbf r_2)=\int\rho(\mathbf r_1)S\,d^3r_1$. Define
\begin{equation}
m(\mathbf r)=\int\rho(\mathbf r')\,|\mathbf r-\mathbf r'|\,d^3r',\qquad W(\mathbf r)=\int\frac{\rho(\mathbf r')\,m(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r' .
\end{equation}
The first term of $u$ averages to $J/2$ by partial integration. The first term of $x$ averages to zero, being antisymmetric under $\mathbf r_1\leftrightarrow\mathbf r_3$. Including the other two terms,
\begin{equation}
\bar S=\tfrac12J-\tfrac12\nabla m\cdot\nabla\ln\varphi_b-\tfrac12(W-mJ).
\end{equation}
Since $\nabla^2m=2J$ and $\int\rho W=\int\rho\,mJ$, its mean is $\int\rho\bar S=\int\rho J\equiv J_{bb}$, the counterpart of $\langle U_{12}\rangle=E_1$. Expanding $Q_{12}$ now gives the source as $q\,|bb\rangle$, with
\begin{equation}\label{eq:q}
q=x-u+\bar S(\mathbf r_1)+\bar S(\mathbf r_2)-J_{bb}.
\end{equation}

The density is a sum of three Gaussians $n_\sigma(\mathbf r-\mathbf P)$, where $n_\sigma(\mathbf r)=(\pi\sigma^2)^{-3/2}e^{-r^2/\sigma^2}$. Their centres lie at $z=0$, $R/2$ and $R$, with weights in the ratio $1:2\eta e^{-R^2/4\sigma^2}:\eta^2$. Normalised, these are 0.763, 0.168 and 0.069. At distance $D$ from its centre, a Gaussian of unit weight contributes $\operatorname{erf}(D/\sigma)/D$ to $J$, and to $m$ it contributes
\begin{equation}
M_\sigma(D)=\Bigl(D+\frac{\sigma^2}{2D}\Bigr)\operatorname{erf}\frac D\sigma+\frac{\sigma}{\sqrt\pi}\,e^{-D^2/\sigma^2},\qquad M_0(D)=D .
\end{equation}
Squared widths add under convolution, so two such Gaussians a distance $D$ apart repel with energy $\operatorname{erf}(D/\sqrt2\sigma)/D$. The weighted sum is $J_{bb}=0.488$ hartree.

For the remaining integrals, insert $r_{13}^{-1}=(2/\sqrt\pi)\int_0^\infty e^{-\xi^2r_{13}^2}d\xi$ and substitute $y^2=\sigma^2\xi^2/(1+\sigma^2\xi^2)$:
\begin{equation}
\int\frac{n_\sigma(\mathbf r_3-\mathbf P)\,M_\tau(|\mathbf r_3-\mathbf C|)}{r_{13}}\,d^3r_3
=\frac{2}{\sigma\sqrt\pi}\int_0^1e^{-y^2|\mathbf r_1-\mathbf P|^2/\sigma^2}M_\kappa\bigl(|\mathbf P-\mathbf C+y^2(\mathbf r_1-\mathbf P)|\bigr)\,dy ,
\end{equation}
where $\kappa^2=\tau^2+\sigma^2(1-y^2)$. Taking $\tau=0$ with $\mathbf C$ at the other electron supplies $x$. Taking $\tau=\sigma$ with $\mathbf C$ at each Gaussian centre supplies $W$. Quadrature gives the following values, with $r_{12}$ in bohr and the other columns in hartree.

\begin{center}
\begin{tabular}{ccccc}
\hline
$r_{12}$ & $1/r_{12}$ & $u$ & $x$ & $q$ \\
\hline
$2$ & $0.5$ & $0.102$ & $0.168$ & $0.174$ \\
$1$ & $1.0$ & $0.092$ & $0.473$ & $0.380$ \\
$0.1$ & $10.0$ & $0.014$ & $0.934$ & $0.806$ \\
$0.01$ & $100.0$ & $0.001$ & $0.993$ & $0.870$ \\
$\to0$ & $\infty$ & $0$ & $1$ & $0.877$ \\
\hline
\end{tabular}
\end{center}

In the last row, $u\to0$ because $\ln\varphi_b$ is smooth, and $x\to1$ by \eqref{eq:coal}. The original source in \eqref{eq:pair} is $[-r_{12}^{-1}+J(\mathbf r_1)+J(\mathbf r_2)-J_{bb}]\,|bb\rangle$, which diverges at coalescence. With $\bar S(\mathbf r_1)=0.183$ hartree, the regularised source \eqref{eq:q} of the bonding pair tends instead to
\begin{equation}
\bigl[1+2\bar S(\mathbf r_1)-J_{bb}\bigr]\,|bb\rangle=(0.877\ \text{hartree})\,|bb\rangle .
\end{equation}